\section*{Reciprocal-field oxide lifetime from anode holes and its two tunnelling exponents, part 2}

A silicon dioxide film of thickness $d$ between two silicon electrodes carries a constant field of magnitude $E$. Electrons tunnel in from the cathode and create hot holes in the anode. Some holes tunnel back into the oxide and produce defects. The theorem to be proved gives the time to breakdown as
\begin{equation}
t_{\rm BD}=\frac{Q_p}{\alpha_0 A E^2}\,
\exp\!\left(\frac{B+H}{E}\right),
\label{law}
\end{equation}
where $Q_p$ is the injected hole charge per area at breakdown, $\alpha_0$ the number of hot holes offered to the anode barrier per arriving electron, and $H$ the hole constant derived below. The algebra uses atomic units ($\hbar$, electron mass, elementary charge and $4\pi\varepsilon_0$ equal one); $m$ and $m_h$ are the oxide tunnelling masses of electrons and holes.

Already established are
\begin{equation}
t_{\rm BD}=\frac{Q_p}{\alpha J},\qquad
J=AE^2e^{-B/E},\qquad A=\frac1{16\pi^2\Phi},
\label{restate}
\end{equation}
where $J$ is the electron current density, $\alpha$ the number of injected holes per electron, $\Phi$ the oxide conduction edge above the cathode Fermi level, and $B=\frac43\sqrt{2m}\,\Phi^{3/2}$. The decay rate of transmission with added barrier energy is $c=2\sqrt{2m\Phi}/E$.

Lemma 2: a triangular barrier $\phi-Ex$, with $x$ the distance from the interface, transmits as
\begin{equation}
T(\phi)\simeq \exp\!\left(-\frac{b\,\phi^{3/2}}{E}\right),
\qquad b=\frac43\sqrt{2m},
\label{wkb}
\end{equation}
The Airy-function solution adds a field-independent interface factor $P$, set to one in the law.

Lemma 4: an electron arriving at energy $W$ above the anode conduction edge can create a hole at depth $\varepsilon_h$ below the valence edge only if
\begin{equation}
W\ge E_g+\varepsilon_h .
\label{balance}
\end{equation}
Here $E_g$ is the anode gap. With both Fermi levels at the conduction edge and oxide voltage $V=Ed$, this requires
\begin{equation}
V\ge E_g+\varepsilon_h .
\label{threshold}
\end{equation}

The law assumes that trapped charge does not alter the field. Assumption 4 is a cold, degenerate cathode with occupied states throughout the contributing range of energy and transverse momentum. The hot holes have one energy $\varepsilon_h$ and negligible transverse momentum; neither $\varepsilon_h$ nor $\alpha_0$ depends on field.

\subsection{Lemma 5: return of the hole}

At the anode interface the oxide valence edge lies $\Phi_v$ below the silicon valence edge. If $\varepsilon_h<\Phi_v$, then
\begin{equation}
\alpha=\alpha_0e^{-H/E},\qquad
H=\frac43\sqrt{2m_h}\,\Phi_p^{3/2},\qquad
\Phi_p=\Phi_v-\varepsilon_h .
\label{alpha}
\end{equation}

\emph{Proof.} Hole energy is counted downward from the silicon valence edge, so a hole already at depth $\varepsilon_h$ lacks $\Phi_v-\varepsilon_h$. The anode is positive. Towards the cathode, electron energies in the oxide rise by $E$ per unit length, and the oxide valence edge rises with them. At distance $y$ from the anode the hole barrier has therefore fallen to $\Phi_p-Ey$. This is the triangular barrier of Lemma 2 with $m$ replaced by $m_h$. Multiplying its transmission by the $\alpha_0$ holes offered per electron gives \eqref{alpha}. $\square$

\subsection{Proof of the theorem}

Insert \eqref{alpha} and the current into the damage condition:
\begin{equation}
t_{\rm BD}=\frac{Q_p}{(\alpha_0e^{-H/E})(AE^2e^{-B/E})}
=\frac{Q_p}{\alpha_0AE^2}e^{(B+H)/E}.
\end{equation}
The exponents add because two tunnelling events in sequence are needed for one unit of damage. With $x=1/E$,
\begin{equation}
\ln t_{\rm BD}=\ln\frac{Q_p}{\alpha_0A}+2\ln x+(B+H)x .
\end{equation}
Its derivative is $B+H+2/x=B+H+2E$. $\square$

If $\varepsilon_h$ approaches $\Phi_v$, then $H$ tends to zero and the electron exponent alone remains. The semiclassical hole formula itself needs $H/E\gg1$, so it loses accuracy before that limit is reached.

\subsection{Corollary: error of a straight-line projection}

Suppose a line in $1/E$ is drawn tangent to \eqref{law} at the stress field $E_s$ and extended to $E<E_s$. With $r=E_s/E$, the line gives
\begin{equation}
\ln\frac{t_{\rm line}(E)}{t(E_s)}
=(B+H+2E_s)\left(\frac1E-\frac1{E_s}\right),
\end{equation}
whereas the law gives
\begin{equation}
\ln\frac{t(E)}{t(E_s)}
=(B+H)\left(\frac1E-\frac1{E_s}\right)+2\ln r .
\end{equation}
Subtracting, and using $2E_s(1/E-1/E_s)=2(r-1)$,
\begin{equation}
\ln\frac{t_{\rm line}(E)}{t(E)}=2(r-1-\ln r)>0 .
\label{lineerror}
\end{equation}
The tangent thus overestimates the lifetime given by \eqref{law}.

\subsection{A 10 nm film}

The example is a 10 nm SiO$_2$ film on silicon, stressed at 10 MV/cm and projected to 5 MV/cm. Rough typical or round inputs are $\Phi=3.1$ eV, $E_g=1.12$ eV, $\Phi_v=4.7$ eV, $\varepsilon_h=3.5$ eV, $m=m_h=0.42$, $\alpha_0=0.5$ and $Q_p=0.1$ C/cm$^2$. They give $\Phi_p=4.7-3.5=1.2$ eV and $B=241.6$ MV/cm. As the masses are equal,
\begin{equation}
H=B\left(\frac{1.2}{3.1}\right)^{3/2}=58.2\ {\rm MV/cm}.
\end{equation}
Thus $B+H=299.8$ MV/cm, or 3.00 V/\AA. Electrons supply about four fifths of this sum.

With $A=4.97\times10^{-7}$ A/V$^2$, the stress values are
\begin{align}
J&=4.97\times10^{-7}(10^7)^2e^{-24.16}
 =1.6\times10^{-3}\ {\rm A/cm^2},\\
\alpha&=0.5\,e^{-5.82}=1.5\times10^{-3},\\
t_{\rm BD}&=\frac{0.1}{\alpha J}=4.2\times10^4\ {\rm s}.
\end{align}
The lifetime is about twelve hours, and the electron charge to breakdown is $Q_p/\alpha=67$ C/cm$^2$. Halving the field gives
\begin{equation}
\ln\frac{t(5)}{t(10)}=299.8(0.2-0.1)+2\ln2=31.4 ,
\end{equation}
so the formal lifetime is $1.8\times10^{18}$ s, or $6\times10^{10}$ years. A lifetime of ten years is reached at 7.8 MV/cm.

The slope at stress is $299.8+20=319.8$ MV/cm. For comparison, the lifetime was evaluated with the Airy transmission of Lemma 2, summed over cathode states with Fermi energy 5 eV and mass 1; the hole mass in silicon was 0.5. That calculation gives 319.0 MV/cm. At $r=2$, equation \eqref{lineerror} predicts a tangent error of 0.61 in $\ln t$, a factor 1.85; the Airy calculation gives 0.56. For these electrodes the interface factors are 1.96 for electrons and 1.81 for holes. Including both would shorten the lifetime by a factor of about 3.5 at either field.

\subsection{Where constant hole energy fails}

Equation \eqref{threshold} requires $3.5+1.12=4.62$ V across the oxide. At 5 MV/cm the film has 5 V, so, with both Fermi levels at the band edge, an electron may lose no more than 0.38 eV on its way and still create the assumed hole. In a silicon accumulation layer the Fermi level lies about 0.25 eV above the interface band edge at this field, which widens the margin to about 0.6 eV. It tunnels through 6.2 nm and then travels 3.8 nm in the oxide conduction band. A hole energy unchanged from stress to use therefore demands nearly loss-free transport at the lower field.

A simple alternative lets the kinetic energy on arrival be $\lambda E$, with $\lambda$ a constant heating length. Then $W=\Phi+\lambda E$. If all available energy goes to the hole, equality in \eqref{balance} gives
\begin{equation}
\Phi_p(E)=\Phi_v+E_g-\Phi-\lambda E .
\end{equation}
Write the hole exponent as $h=b_hx\Phi_p^{3/2}$, with $x=1/E$ and $b_h=\frac43\sqrt{2m_h}$. Since $d\Phi_p/dx=\lambda/x^2$,
\begin{align}
\frac{dh}{dx}
&=b_h\Phi_p^{3/2}+\frac32b_hx\Phi_p^{1/2}\frac{\lambda}{x^2}
\nonumber\\
&=b_h\Phi_p^{1/2}\left(\Phi_p+\frac32\lambda E\right).
\label{heating}
\end{align}
This replaces $H$ in the local slope.

Matching $\varepsilon_h=3.5$ eV at stress needs $\lambda E=4.62-3.1=1.52$ eV, hence $\lambda=1.52$ nm. The hole part of the slope rises from 58.2 to $58.2(1.2+2.28)/1.2=169$ MV/cm. At 5 MV/cm the hole barrier is 1.96 eV instead of 1.2 eV, and the lifetime is longer than the constant-energy result by a factor $3\times10^5$, with the stress lifetime held fixed.

That factor compares two models with the same hole barrier at stress. It is not the error of extending a measured slope. In the heating model the tangent slope is $241.6+168.8+20=430.4$ MV/cm, which projects $\ln[t(5)/t(10)]=43.0$. The model itself gives $31.37+12.66=44.03$. The tangent is then too short by a factor of about three. A measured slope near 10 MV/cm thus contains much of the heating effect, but it cannot be read as $B+H+2E$ with a fixed hole barrier.

\subsection{Other neglected effects}

In the following comparisons each effect is added alone, the other parameters are held fixed, and the projection is anchored at the stress lifetime. If an effect multiplies the hole current by $g_s$ at stress and $g_u$ at use, the projected lifetime changes by $g_s/g_u$.

For an ideally conducting electrode, the image force adds $-1/(4\epsilon x)$ to the barrier, where $\epsilon$ is the relative permittivity, taken as 2.15. In the semiclassical exponent it raises the electron current by factors of 12 at stress and 15 at use, and hole transmission by 21 and 30. The hole factors are rough. The image force leaves a hole barrier only about 0.4 eV high at stress, but the remaining exponent is still 2.8, so the correction for nearness to the barrier top is only about 6\%. The larger uncertainty is the prefactor: rounding the barrier removes most of the interface factor $P$. Direct integration of the wave equation, with the image potential cut off near the interface, gives hole gains of about 8 to 10 at stress and 13 to 17 at use relative to the exact triangular barrier, depending on the cut-off, and a projected factor near 0.64. To see why these factors change slowly, set $x=(\Phi/E)\xi$. The barrier becomes $\Phi[1-\xi-\eta/(4\xi)]$, with $\eta=E/(\epsilon\Phi^2)$. For small $\eta$, the reduction of the exponent is $(B/E)\eta\,[0.97+\frac{3}{16}\ln(1/\eta)]$ to leading order. Its explicit powers of $E$ cancel, leaving a constant, which is the larger part at these fields, and a slowly varying logarithm. In the semiclassical estimate the projected lifetime changes by factors 0.81 for electrons and 0.72 for holes, the second being rough, but the absolute lifetime changes much more.

Filling the cathode states with a Fermi distribution at 398 K raises the current by 1.3 at stress and 4.1 at use. The tunnelling weight grows with energy as $e^{c\varepsilon}$, and $c\propto1/E$, so thermally occupied states matter more at low field. The projected lifetime falls to 0.33 of its cold value. Any temperature dependence of $Q_p$ or $\alpha_0$ is additional.

In a silicon accumulation layer the lowest electron level lies above the band edge. An estimate using half the surface field and a normal mass of 0.92 places it 0.25 eV higher at stress and 0.15 eV higher at use. Lowering the barrier by these energies changes the projection by a factor 0.47. This estimate is rough: the mean field of half the surface value places the level too low, and the altered supply of electrons is left out. A self-consistent Hartree layer puts the level near 0.31 and 0.20 eV, which changes the factor to about 0.36, or about 0.3 when the two-dimensional supply is included. The layer is also filled only to about 0.1 eV above its lowest level, which is comparable with the energy range $2/c$ that contributes to the current. A silicon cathode therefore satisfies assumption 4 only approximately.

Trapped holes also raise the electron current. A sheet of $10^{12}$ cm$^{-2}$ in the oxide, at fixed applied voltage, raises the field between the cathode and the sheet by at most 0.46 MV/cm. If that full increase acted over the whole barrier, the current would grow by a factor 3.2 at stress and 72 at use. These are upper limits: the extra field ends at the sheet, and a sheet deeper in the film raises the cathode field less. The ratio 0.044 of these two limits, listed in the output, is therefore not an estimate of the change in projected lifetime for a real sheet. In the other direction, a hole mass of 1.0 instead of 0.42 raises $H$ to 90 MV/cm and lengthens the projection by a factor 24.

Transverse momentum of the hot holes also lengthens the lifetime. Suppose the holes move isotropically in the anode, with mass 0.5. In the flux that reaches the interface, the energy $w$ bound in transverse motion in the oxide is then spread evenly from zero to $S=(0.5/0.42)\varepsilon_h=4.2$ eV. Each hole meets a barrier $\Phi_p+w$, so to leading order the transmission is reduced by the factor $1/(c_hS)$, with $c_h=2\sqrt{2m_h\Phi_p}/E$. This factor is 0.033 at stress and half as large at use. The absolute lifetime grows about thirtyfold, the projection doubles, and the local slope gains a further $E$.

\subsection{Relation to real oxide films}

The barriers, electron mass and stress field are in the usual range for thermal SiO$_2$ on silicon, and a breakdown charge of tens of C/cm$^2$ is a reasonable order of magnitude for films near 10 nm. The hole mass, hot-hole energy and yield are much less certain. The twelve-hour lifetime is therefore an illustration, not a prediction: the image force alone would change it by about two orders of magnitude unless the barriers are understood as effective values fitted without it. Real films also break the assumption of constant hole energy, which moves the 5 MV/cm result by a factor of order $10^5$ in the heating model above. Finally, field-driven bond breaking or hydrogen release may cause failure before anode holes do. The value of $6\times10^{10}$ years says that this mechanism, with these inputs, is negligible at 5 MV/cm; it does not say that a device will last that long. Equation \eqref{law} can support a design limit only where anode holes are known to control failure and the slope has been measured close to the field of use. Even then, breakdown in real devices is statistical, and the dependence of lifetime on oxide area and on the permitted fraction of failures must be supplied separately. The numerical output lists the values at both fields.

\section*{Computed results}
\begin{verbatim}
electron barrier 3.10 eV, silicon gap 1.12 eV
valence offset 4.70 eV, hot-hole energy 3.50 eV
remaining hole barrier 1.20 eV
oxide masses: electron 0.42, hole 0.42 m_e
alpha0 0.50, critical hole charge 0.10 C/cm2
oxide thickness 10.0 nm
minimum oxide voltage for hot holes 4.62 V
A 4.972e-07 A/V2
B 241.6 MV/cm
H 58.2 MV/cm
B+H 299.8 MV/cm = 2.998 V/angstrom
local slope at stress, formula 319.8 MV/cm
local slope at stress, exact sum 319.0 MV/cm
stress: field 10.0 MV/cm, voltage 10.0 V
  electron tunnel length 3.10 nm, hole 1.20 nm
  B/E 24.16, H/E 5.82
  electron current 1.595e-03 A/cm2
  holes per electron 1.485e-03
  electron charge to breakdown 6.735e+01 C/cm2
  time prefactor 4.022e-09 s
  lifetime 4.222e+04 s = 1.338e-03 years
use: field 5.0 MV/cm, voltage 5.0 V
  electron tunnel length 6.20 nm, hole 2.40 nm
  B/E 48.33, H/E 11.64
  electron current 1.280e-14 A/cm2
  holes per electron 4.409e-06
  electron charge to breakdown 2.268e+04 C/cm2
  time prefactor 1.609e-08 s
  lifetime 1.772e+18 s = 5.616e+10 years
field for ten years 7.81 MV/cm
ln(t_use/t_stress): formula 31.368, exact 31.332
tangent error in ln t: formula 0.614, exact 0.564
tangent lifetime / formula lifetime at use 1.85
interface factors: electron 1.96, hole 1.81
neglected: hole-current gain at stress, at use; projected t_use factor
  image force, electron: 11.9, 14.8; 0.806
  image force, hole: 21.3, 29.7; 0.718
  temperature 398 K: 1.33, 4.1; 0.326
  accumulation subband: 16.6, 35.3; 0.469
  trapped holes at cathode: 3.2, 72.3; 0.0442
  hole mass 1.0 m_e: 0.0424, 0.0018; 23.6
  field-dependent hole energy: 1, 3.19e-06; 3.14e+05
subband energy: stress 0.245, use 0.154 eV
trapped holes 1.0e+12 /cm2, field shift 0.46 MV/cm
H with hole mass 1.0 m_e 89.8 MV/cm
oxide kinetic energy at stress 1.52 eV
heating length 1.52 nm
field-dependent hole barrier at use 1.96 eV
hole slope with field-dependent energy 168.8 MV/cm
\end{verbatim}
